**Cole-Davidson loss maximum: position, height and a film example**

For $\varepsilon=\varepsilon_\infty+D/(1+i\omega\tau)^b$ with $0<b\le1$, the loss $\varepsilon''$ has one maximum, at $\omega\tau=\tan[\pi/(2b+2)]$. Here $\varepsilon_\infty$ is the high-frequency permittivity, $D$ the relaxation strength, $\tau$ the relaxation time and $b$ the exponent. For five exponents the program asserts that a numerical search on the complex function finds this position and the height $D\cos^{b+1}[\pi/(2b+2)]$, and that the loss on a frequency grid turns over once. For the four exponents below 1 it also asserts that an integral over Debye processes with times shorter than $\tau$ reproduces the function at sample frequencies, and that the slope of its loss vanishes at the same position. For $b=0.5$ the output shows the maximum at 1.7321, the square root of three. In the example with $\tau=100$ ns this is about 2.8 MHz, against 1.6 MHz for a Debye relaxation. The output also sizes neglected effects: symmetric broadening with exponent 0.8 shifts the peak by about 23%, a 10 ohm series resistance by about 2.6%, and warming from 300 K to 358 K multiplies its frequency by about 23.

## Program and output

```python
"""Cole-Davidson dielectric loss maximum.

Result under test: for eps = eps_inf + D/(1 + i*x)**b, x = omega*tau,
0 < b <= 1, the loss eps'' = -Im(eps) has one maximum, at
x = tan(pi/(2*b + 2)); for b = 0.5 this is sqrt(3).
eps_inf: high-frequency permittivity, D: relaxation strength,
tau: relaxation time, b: Cole-Davidson exponent.
The loss is also built as a mixture of Debye processes with times u*tau,
0 < u < 1, to give an independent location of the maximum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def response(x, b, a=1.0):
    """Normalized response; a < 1 adds symmetric (Havriliak-Negami) broadening."""
    return (1 + (1j * x) ** a) ** (-b)


def loss(x, b):
    return -np.imag(response(x, b))


def find_peak(function, low=0.2, high=30.0):
    """Location of the maximum of function(x), searched in ln x."""
    found = minimize_scalar(lambda y: -function(np.exp(y)), method="bounded",
                            bounds=(np.log(low), np.log(high)),
                            options={"xatol": 1e-10})
    return float(np.exp(found.x))


def mixture(function, b):
    """Average of function(u) over the Debye times u*tau."""
    value = quad(function, 0, 1, weight="alg", wvar=(b - 1, -b),
                 epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    return value * np.sin(np.pi * b) / np.pi


def mixture_slope(x, b):
    """d(loss)/d(ln x) of the mixture of Debye losses."""
    return mixture(lambda u: x*u * (1 - (x*u)**2) / (1 + (x*u)**2)**2, b)


# --- general result for several exponents ---
print("b, peak omega*tau: formula, search; peak eps''/D")
grid = np.logspace(-4, 4, 4001)
for b in (1.0, 0.8, 0.5, 0.3, 0.1):
    angle = np.pi / (2 * b + 2)
    x_formula = np.tan(angle)
    x_search = find_peak(lambda x: loss(x, b))
    assert abs(x_search / x_formula - 1) < 1e-5  # flat top limits the search
    rising = np.diff(loss(grid, b)) > 0
    assert rising[0] and not rising[-1]
    assert np.count_nonzero(rising[1:] != rising[:-1]) == 1
    height = loss(x_search, b)
    assert abs(height - np.cos(angle) ** (b + 1)) < 1e-9
    ratio = np.real(response(x_search, b)) / height
    assert abs(ratio / x_formula - 1) < 1e-4
    if b < 1:
        for x in (0.3, 1.0, 4.0):
            real_mix = mixture(lambda u: 1 / (1 + (x*u)**2), b)
            loss_mix = mixture(lambda u: x*u / (1 + (x*u)**2), b)
            assert abs(real_mix - 1j * loss_mix - response(x, b)) < 1e-8
        assert mixture_slope(1.0, b) > 0
        x_mixture = brentq(mixture_slope, 0.5, 30, args=(b,), xtol=1e-12)
        assert abs(x_mixture / x_formula - 1) < 1e-7
    print(f"  {b:.1f}  {x_formula:.4f}  {x_search:.4f}  {height:.4f}")

# --- special algebra for b = 0.5 ---
r = np.sqrt(1 + grid**2)
assert np.allclose(loss(grid, 0.5)**2, (r - 1) / (2 * r**2),
                   rtol=1e-6, atol=1e-14)
x_half = find_peak(lambda x: loss(x, 0.5))
assert abs(x_half - np.sqrt(3)) < 1e-5
print(f"square root of three: {np.sqrt(3):.4f}")

# --- worked example: moist polyimide-like film, rough parameters ---
eps_inf, strength, tau, b = 3.0, 0.30, 100e-9, 0.5
temperature = 300.0


def permittivity(x, a=1.0):
    return eps_inf + strength * response(x, b, a)


def loss_tangent(x):
    eps = permittivity(x)
    return -np.imag(eps) / np.real(eps)


x_peak = np.tan(np.pi / (2 * b + 2))
omega_peak = x_peak / tau
f_peak = omega_peak / (2 * np.pi)
f_debye = 1 / (2 * np.pi * tau)
eps_peak = permittivity(x_peak)
x_tangent = find_peak(loss_tangent)
assert x_tangent > x_peak * 1.001
print(f"eps_inf = {eps_inf:.1f}, D = {strength:.2f}, b = {b:.1f}")
print(f"tau = {tau*1e9:.0f} ns, temperature = {temperature:.0f} K")
print(f"peak angle phi_m: {np.degrees(np.arctan(x_peak)):.1f} degrees")
print(f"peak angular frequency: {omega_peak:.4e} rad/s")
print(f"peak frequency, b = 0.5: {f_peak/1e6:.3f} MHz")
print(f"peak frequency, Debye: {f_debye/1e6:.3f} MHz")
print(f"eps' at loss peak: {eps_peak.real:.4f}")
print(f"eps'' at loss peak: {-eps_peak.imag:.4f}")
print(f"eps'' at Debye peak, same D: {strength*loss(1.0, 1.0):.4f}")
print(f"loss tangent at loss peak: {loss_tangent(x_peak):.5f}")
print(f"omega*tau of loss-tangent maximum: {x_tangent:.4f}")
print(f"maximum loss tangent: {loss_tangent(x_tangent):.5f}")
print(f"tau misread from omega*tau = 1: {1e9/omega_peak:.1f} ns")

# --- sizes of neglected effects ---
broadening = 0.8
x_broad = find_peak(lambda x: -np.imag(permittivity(x, broadening)))
assert x_broad > x_peak
print(f"symmetric broadening exponent: {broadening:.1f}")
print(f"  peak omega*tau: {x_broad:.4f}")
print(f"  peak shift: {100*(x_broad/x_peak-1):.1f} %")

side, thickness, resistance = 100e-6, 100e-9, 10.0
empty_capacitance = const.epsilon_0 * side**2 / thickness


def apparent_loss(x):
    """Loss deduced from film and resistor in series."""
    omega = x / tau
    impedance = resistance + 1 / (1j*omega*empty_capacitance*permittivity(x))
    return -np.imag(1 / (1j * omega * empty_capacitance * impedance))


x_series = find_peak(apparent_loss, 0.5, 6.0)
assert x_peak < x_series < 5.5
print(f"capacitor side {side*1e6:.0f} um, film {thickness*1e9:.0f} nm")
print(f"series resistance: {resistance:.0f} ohm")
print(f"  peak shift: {100*(x_series/x_peak-1):.2f} %")

conductivity_cm = 1e-14
conduction_loss = 100 * conductivity_cm / (omega_peak * const.epsilon_0)
assert conduction_loss < 1e-3 * -eps_peak.imag
print(f"conductivity: {conductivity_cm:.0e} S/cm")
print(f"  its eps'' at the peak: {conduction_loss:.1e}")

activation_ev, hot = 0.5, 358.0
speedup = np.exp(activation_ev * const.e / const.k
                 * (1 / temperature - 1 / hot))
print(f"activation energy: {activation_ev:.1f} eV, hot: {hot:.0f} K")
print(f"  peak frequency factor: {speedup:.1f}")
print(f"  hot peak frequency: {f_peak*speedup/1e6:.1f} MHz")

voltage, dipole_debye = 1.0, 1.85
field = voltage / thickness
dipole = dipole_debye * 1e-21 / const.c
energy_ratio = dipole * field / (const.k * temperature)
langevin = 1 / np.tanh(energy_ratio) - 1 / energy_ratio
saturation = 1 - 3 * langevin / energy_ratio
assert abs(saturation / (energy_ratio**2 / 15) - 1) < 1e-3
print(f"voltage {voltage:.0f} V, field {field/1e8:.2f} MV/cm")
print(f"dipole moment: {dipole_debye:.2f} debye")
print(f"  dipole energy / kT: {energy_ratio:.4f}")
print(f"  shortfall of mean orientation from linear: {100*saturation:.4f} %")

print("tests ok")
```

It prints:

```
b, peak omega*tau: formula, search; peak eps''/D
  1.0  1.0000  1.0000  0.5000
  0.8  1.1918  1.1918  0.4514
  0.5  1.7321  1.7321  0.3536
  0.3  2.6368  2.6368  0.2598
  0.1  6.9552  6.9552  0.1171
square root of three: 1.7321
eps_inf = 3.0, D = 0.30, b = 0.5
tau = 100 ns, temperature = 300 K
peak angle phi_m: 60.0 degrees
peak angular frequency: 1.7321e+07 rad/s
peak frequency, b = 0.5: 2.757 MHz
peak frequency, Debye: 1.592 MHz
eps' at loss peak: 3.1837
eps'' at loss peak: 0.1061
eps'' at Debye peak, same D: 0.1500
loss tangent at loss peak: 0.03332
omega*tau of loss-tangent maximum: 1.8245
maximum loss tangent: 0.03334
tau misread from omega*tau = 1: 57.7 ns
symmetric broadening exponent: 0.8
  peak omega*tau: 2.1242
  peak shift: 22.6 %
capacitor side 100 um, film 100 nm
series resistance: 10 ohm
  peak shift: 2.57 %
conductivity: 1e-14 S/cm
  its eps'' at the peak: 6.5e-09
activation energy: 0.5 eV, hot: 358 K
  peak frequency factor: 23.0
  hot peak frequency: 63.3 MHz
voltage 1 V, field 0.10 MV/cm
dipole moment: 1.85 debye
  dipole energy / kT: 0.0149
  shortfall of mean orientation from linear: 0.0015 %
tests ok
```
